**Critical nucleus and barrier in three-dimensional electrochemical nucleation**

The program tests $r^*=2\gamma v/(z\eta)$, $W^*=16\pi\gamma^3v^2f/[3(z\eta)^2]$ and $N^*=2W^*/(z\eta)$ in units where $e=1$. Here $\gamma$ is the deposit–electrolyte interface energy, $v$ the atomic volume, $z$ the ion charge, $\eta$ the size of the cathodic overpotential and $f$ the contact-angle factor, equal to 1 for a free sphere. It asserts the driving energy $z\eta$ against a finite lattice-gas bath, and the sphere and cube barriers against direct maximization. Caps at 60 and 120 degrees are compared with numerical saddle points, and a free minimization over axisymmetric profiles recovers the cap barrier and its contact angle. Finite differences test the slope $dW^*/d\eta=-zN^*$, the curvature of the barrier top and the first-order effect of a line energy. For rough copper-plating parameters the output gives a critical radius of 0.400 nm, a barrier of 0.524 eV and about 3.5 atoms. The assumed curvature, line-energy and contact-angle changes each shift that barrier by more than 0.2 eV. The barrier also grows as $\gamma^3$: at the same contact angle, raising $\gamma$ from the assumed 0.8 J/m² to 1.3 J/m² gives about 2.2 eV. The numbers therefore illustrate the formulas and don't predict the barrier for copper.

## Program and output

```python
"""Critical nucleus in three-dimensional electrochemical nucleation.

Result under test (e = 1, energies in eV, lengths in nm, potentials in V):
  r* = 2 gamma v / (z eta)
  W* = 16 pi gamma^3 v^2 f / (3 (z eta)^2),   N* = 2 W* / (z eta)
  f  = (2 + cos theta)(1 - cos theta)^2 / 4,  cos theta = beta / gamma
gamma: deposit-electrolyte interface energy; v: volume per atom;
z: ion charge; eta: size of the cathodic overpotential;
beta: substrate-electrolyte minus substrate-deposit interface energy;
f = 1 is a free sphere. W is the work of forming a nucleus of N atoms.
"""
import numpy as np
from numpy.polynomial import legendre
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve, minimize, minimize_scalar
from scipy.special import gammaln

# Rough round parameters in the regime of copper plating
z = 2
v = 0.012
gamma = 5.0
beta = 2.5
eta = 0.15
temperature = 300.0
kT = const.k * temperature / const.e


def shape_factor(cosine):
    return (2 + cosine) * (1 - cosine)**2 / 4


def formula(overpotential, cosine):
    drive = z * overpotential
    radius = 2 * gamma * v / drive
    work = (16 * np.pi * gamma**3 * v**2 * shape_factor(cosine)
            / (3 * drive**2))
    return radius, 2 * work / drive, work


def cap_volume(a, h):
    return np.pi * h * (3 * a**2 + h**2) / 6


def cap_work(a, h, density, g, b, delta=0.0, tau=0.0):
    """Work of a cap; density = driving energy per volume.

    delta: curvature length in g(1 - 2 delta/R); tau: line energy.
    """
    radius = (a**2 + h**2) / (2 * h)
    free_area = np.pi * (a**2 + h**2)
    return (g * (1 - 2 * delta / radius) * free_area - b * np.pi * a**2
            + 2 * np.pi * a * tau - density * cap_volume(a, h))


def saddle(overpotential, g=gamma, b=beta, delta=0.0, tau=0.0):
    """Numerical stationary point in base radius a and height h."""
    density = z * overpotential / v

    def work(a, h):
        return cap_work(a, h, density, g, b, delta, tau)

    def gradient(x):
        s = 1e-5
        a, h = x
        return [(work(a + s, h) - work(a - s, h)) / (2 * s),
                (work(a, h + s) - work(a, h - s)) / (2 * s)]

    scale = 2 * g / density
    guess = [1.08 * scale * np.sqrt(1 - (b / g)**2),
             0.95 * scale * (1 - b / g)]
    a, h = fsolve(gradient, guess, epsfcn=1e-8, xtol=1e-11)
    assert np.linalg.norm(gradient([a, h])) < 1e-6
    assert a > 0.01 and h > 0.01
    return a, h, work(a, h)


# Driving energy: finite lattice-gas bath, k ions reduced at potential E
sites, ions, energy_gap = 1e8, 1e6, 1.3


def log_ways(n):
    return gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)


def bath_change(k, potential):
    entropy = log_ways(ions - k) - log_ways(ions)
    return k * energy_gap - kT * entropy + k * z * potential


E_eq = brentq(lambda E: bath_change(1, E), -10, 10)
bath_gain = -bath_change(20, E_eq - eta) / 20
assert abs(bath_gain - z * eta) < 1e-5

# Free sphere and cube: direct maximization of the work
drive = z * eta
density = drive / v
sphere = minimize_scalar(
    lambda r: -(4 * np.pi * r**2 * gamma - 4 * np.pi * r**3 * density / 3),
    bounds=(0.01, 2), method="bounded", options={"xatol": 1e-10})
r_free, N_free, W_free = formula(eta, -1.0)
assert abs(sphere.x - r_free) < 1e-5
assert abs(-sphere.fun - W_free) < 1e-8
assert abs(4 * np.pi * sphere.x**3 / (3 * v) - N_free) < 1e-3
cube = minimize_scalar(lambda s: -(6 * gamma * s**2 - density * s**3),
                       bounds=(0.01, 3), method="bounded",
                       options={"xatol": 1e-10})
W_cube = 32 * gamma**3 * v**2 / drive**2
assert abs(-cube.fun - W_cube) < 1e-7

# Caps with acute and obtuse contact angles: numerical saddle
for angle in (60.0, 120.0):
    cosine = np.cos(np.radians(angle))
    a, h, W = saddle(eta, b=gamma * cosine)
    R = (a**2 + h**2) / (2 * h)
    r_f, N_f, W_f = formula(eta, cosine)
    volume = quad(lambda y: np.pi * (R**2 - y**2), R - h, R)[0]
    area = quad(lambda t: 2 * np.pi * R**2 * np.sin(t),
                0, np.arccos((R - h) / R))[0]
    assert abs(volume - cap_volume(a, h)) < 1e-9
    assert abs(area - np.pi * (a**2 + h**2)) < 1e-9
    assert abs(R - r_f) < 1e-5 and abs(W - W_f) < 1e-6
    assert abs(volume / v - N_f) < 1e-3
    assert abs((R - h) / R - cosine) < 1e-5
    # One falling and one rising direction
    s = 1e-3
    w = lambda p, q: cap_work(a + p, h + q, density, gamma, gamma * cosine)
    waa = (w(s, 0) - 2 * w(0, 0) + w(-s, 0)) / s**2
    whh = (w(0, s) - 2 * w(0, 0) + w(0, -s)) / s**2
    wah = (w(s, s) - w(s, -s) - w(-s, s) + w(-s, -s)) / (4 * s**2)
    low, high = np.linalg.eigvalsh([[waa, wah], [wah, whh]])
    assert low < 0 < high

# Free axisymmetric profile: the best shape is not assumed to be a cap
nodes, weights = legendre.leggauss(60)
rho, weights = (nodes + 1) / 2, weights / 2


def profile_energy_volume(coef):
    t = 2 * rho**2 - 1
    p = legendre.legval(t, coef)
    dp = legendre.legval(t, legendre.legder(coef)) * 4 * rho
    height = (1 - rho**2) * p
    slope = -2 * rho * p + (1 - rho**2) * dp
    area = np.sum(weights * 2 * np.pi * rho * np.sqrt(1 + slope**2))
    volume = np.sum(weights * 2 * np.pi * rho * height)
    return gamma * area - beta * np.pi, volume


def reduced_energy(coef):
    energy, volume = profile_energy_volume(coef)
    return energy / volume**(2 / 3) if volume > 1e-6 else 1e6


best = minimize(reduced_energy, [0.4, 0, 0, 0, 0, 0], method="BFGS",
                options={"gtol": 1e-7})
E_shape, V_shape = profile_energy_volume(best.x)
growth = minimize_scalar(
    lambda s: -(E_shape * s**2 - density * V_shape * s**3),
    bounds=(0.001, 3), method="bounded", options={"xatol": 1e-10})
W_shape = -growth.fun
angle_shape = np.degrees(np.arctan(2 * legendre.legval(1.0, best.x)))
cos_theta = beta / gamma
theta = np.degrees(np.arccos(cos_theta))
r_star, N_star, W_star = formula(eta, cos_theta)
assert abs(W_shape / W_star - 1) < 1e-3
assert abs(angle_shape - theta) < 1.5

# Nucleus theorem and first-order effect of a line energy
a0, h0, W0 = saddle(eta)
step = 1e-4
slope_eta = (saddle(eta + step)[2] - saddle(eta - step)[2]) / (2 * step)
assert abs(slope_eta / (-z * cap_volume(a0, h0) / v) - 1) < 1e-3
small_tau = 1e-3
line_slope = (saddle(eta, tau=small_tau)[2] - W0) / small_tau
assert abs(line_slope / (2 * np.pi * a0) - 1) < 1e-2


# Curvature of the barrier top at fixed contact angle
def work_of_number(N):
    R = r_star * (N * v / cap_volume(a0, h0))**(1 / 3)
    return cap_work(R * np.sin(np.radians(theta)), R * (1 - cos_theta),
                    density, gamma, beta)


s = 0.01
curvature = (work_of_number(N_star + s) - 2 * work_of_number(N_star)
             + work_of_number(N_star - s)) / s**2
assert abs(curvature / (-drive / (3 * N_star)) - 1) < 1e-3
half_width = np.sqrt(2 * kT / -curvature)
surface_work = W0 + N_star * drive
assert abs(surface_work / W0 - 3) < 1e-4

# Sizes of neglected effects, with rough assumed inputs
delta, tau = 0.02, 0.1
W_curved = saddle(eta, delta=delta)[2]
W_line = saddle(eta, tau=tau)[2]
charge, capacitance = 10.0, 20.0       # uC/cm2 and uF/cm2
joule_m2 = 1e-18 / const.e             # J/m2 to eV/nm2
gamma_shift = (charge * eta - capacitance * eta**2 / 2) * 1e-2 * joule_m2
W_charged = saddle(eta, g=gamma + gamma_shift)[2]
pressure = density * const.e * 1e27 / 1e9
bulk_modulus = 140.0                   # GPa
true_pressure = brentq(
    lambda p: p - p**2 / (2 * bulk_modulus) - pressure, 0, bulk_modulus)
W_compressed = W_star * (pressure / true_pressure)**2
W_50 = saddle(eta, b=gamma * np.cos(np.radians(50)))[2]
cohesive = 3.5
bond = cohesive / 6                    # twelve neighbours, shared bonds

print("Inputs (rough, copper plating regime)")
print(f"ion charge z = {z}")
print(f"atomic volume v = {v:.3f} nm^3")
print(f"interface energy gamma = {gamma:.2f} eV/nm^2")
print(f"wetting difference beta = {beta:.2f} eV/nm^2")
print(f"overpotential eta = {eta:.2f} V")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print("Results")
print(f"driving energy per atom = {drive:.3f} eV")
print(f"same from finite bath, 20 atoms = {bath_gain:.6f} eV")
print(f"contact angle = {theta:.1f} deg")
print(f"shape factor f = {shape_factor(cos_theta):.5f}")
print(f"critical radius = {r_star:.3f} nm = {10 * r_star:.2f} angstrom")
print(f"cap base radius = {a0:.4f} nm, height = {h0:.4f} nm")
print(f"free sphere: N* = {N_free:.2f}, W* = {W_free:.4f} eV")
print(f"free cube: W* = {W_cube:.4f} eV")
print(f"cap: N* = {N_star:.3f}, W* = {W_star:.4f} eV")
print(f"cap: W*/kT = {W_star / kT:.2f}")
print(f"cap: surface work at the top = {surface_work:.4f} eV")
print(f"cap from numerical saddle: W* = {W0:.4f} eV")
print(f"free profile: W* = {W_shape:.4f} eV, angle = {angle_shape:.2f} deg")
print(f"slope dW*/d eta, numerical = {slope_eta:.3f} eV/V")
print("Scan for the cap: eta (V), r* (nm), N*, W* (eV), W*/kT")
for x in (0.05, 0.10, 0.15, 0.20, 0.30):
    r_x, N_x, W_x = formula(x, cos_theta)
    print(f"  {x:.2f}  {r_x:.3f}  {N_x:.2f}  {W_x:.4f}  {W_x / kT:.1f}")
print("Neglected effects (rough assumed inputs)")
print(f"curvature length {delta:.2f} nm: W* = {W_curved:.4f} eV")
print(f"line energy {tau:.2f} eV/nm: W* = {W_line:.4f} eV")
print(f"surface charge {charge:.0f} uC/cm2, "
      f"capacitance {capacitance:.0f} uF/cm2:")
print(f"  gamma shift = {gamma_shift:.4f} eV/nm^2, W* = {W_charged:.4f} eV")
print(f"pressure in nucleus (surface stress = gamma) = {pressure:.2f} GPa")
print(f"bulk modulus {bulk_modulus:.0f} GPa: W* = {W_compressed:.4f} eV")
print(f"contact angle 50 deg: W* = {W_50:.4f} eV")
print(f"barrier-top parabola: half-width at depth kT = {half_width:.2f} atoms")
print(f"cohesive energy {cohesive:.1f} eV/atom: one bond (not matched to gamma) = {bond:.2f} eV")
print("done: every assertion held")
```

Running it gives:

```
Inputs (rough, copper plating regime)
ion charge z = 2
atomic volume v = 0.012 nm^3
interface energy gamma = 5.00 eV/nm^2
wetting difference beta = 2.50 eV/nm^2
overpotential eta = 0.15 V
temperature = 300 K, kT = 0.02585 eV
Results
driving energy per atom = 0.300 eV
same from finite bath, 20 atoms = 0.300000 eV
contact angle = 60.0 deg
shape factor f = 0.15625
critical radius = 0.400 nm = 4.00 angstrom
cap base radius = 0.3464 nm, height = 0.2000 nm
free sphere: N* = 22.34, W* = 3.3510 eV
free cube: W* = 6.4000 eV
cap: N* = 3.491, W* = 0.5236 eV
cap: W*/kT = 20.25
cap: surface work at the top = 1.5708 eV
cap from numerical saddle: W* = 0.5236 eV
free profile: W* = 0.5236 eV, angle = 59.97 deg
slope dW*/d eta, numerical = -6.981 eV/V
Scan for the cap: eta (V), r* (nm), N*, W* (eV), W*/kT
  0.05  1.200  94.25  4.7124  182.3
  0.10  0.600  11.78  1.1781  45.6
  0.15  0.400  3.49  0.5236  20.3
  0.20  0.300  1.47  0.2945  11.4
  0.30  0.200  0.44  0.1309  5.1
Neglected effects (rough assumed inputs)
curvature length 0.02 nm: W* = 0.2723 eV
line energy 0.10 eV/nm: W* = 0.7451 eV
surface charge 10 uC/cm2, capacitance 20 uF/cm2:
  gamma shift = 0.0796 eV/nm^2, W* = 0.5646 eV
pressure in nucleus (surface stress = gamma) = 4.01 GPa
bulk modulus 140 GPa: W* = 0.5085 eV
contact angle 50 deg: W* = 0.2825 eV
barrier-top parabola: half-width at depth kT = 1.34 atoms
cohesive energy 3.5 eV/atom: one bond (not matched to gamma) = 0.58 eV
done: every assertion held
```
